\section{The $S$-matrix from the eigenstates of a closed dot}

\subsection{Premises and conventions}

A particle of mass $m$ moves in a strip $0<y<W$ with hard walls at $y=0$ and $y=W$. The dot is the rectangle $0<x<L$, and the two leads are the half-strips $x<0$ and $x>L$. The potential $V(x,y)$ is real and bounded in the dot and zero in the leads. There is no magnetic field, and the time factor is $e^{-iEt/\hbar}$.

A channel $c=(\text{lead},p)$ is a transverse mode of one lead,
\begin{equation}
\varphi_p(y)=\sqrt{\tfrac{2}{W}}\,\sin\frac{p\pi y}{W},\qquad
k_p^2=\frac{2mE}{\hbar^2}-\Big(\frac{p\pi}{W}\Big)^2 .
\end{equation}
It is open if $k_p^2>0$ and closed if $k_p^2=-\kappa_p^2<0$; energies with $k_p=0$ are excluded. At the interface of its lead, $\psi_c$ is the projection of $\psi$ on $\varphi_p$, and $\psi'_c$ is the projection of the derivative of $\psi$ along the normal pointing out of the dot.

A finite set of channels is retained, and $\psi'_c$ is set to zero in all others. This defines the finite-channel model for a general $V$.

The closed dot has real orthonormal eigenstates $\chi_n$ with energies $E_n$. They vanish on the hard walls and have zero normal derivative (Neumann condition) at $x=0$ and $x=L$. Their interface projections are $\chi_{nc}$. The energy $E$ differs from every $E_n$.

\subsection{The $R$-matrix}

Let $H=-(\hbar^2/2m)\nabla^2+V$ and $H\psi=E\psi$ in the dot. Green's theorem gives
\begin{equation}
(E-E_n)\int\chi_n\psi\,dx\,dy
=-\frac{\hbar^2}{2m}\oint\big(\chi_n\partial_\nu\psi-\psi\,\partial_\nu\chi_n\big)ds ,
\end{equation}
where $\partial_\nu$ is the outward normal derivative. On the hard walls both terms vanish, because $\chi_n=\psi=0$. At the interfaces $\partial_\nu\chi_n=0$, so the first term alone remains. Expanding it in transverse modes gives
\begin{equation}
\int\chi_n\psi\,dx\,dy=\frac{\hbar^2}{2m}\,\frac{1}{E_n-E}\sum_{c}\chi_{nc}\,\psi'_{c}.
\end{equation}
These integrals are the coefficients of $\psi$ in the basis $\chi_n$. For a $\psi$ that is square integrable together with its gradient and vanishes on the hard walls, the expansion converges in the norm that includes the gradient. Restriction to the interface is continuous in this norm, so the series may be evaluated there:
\begin{equation}
\psi_c=\sum_{c'}R_{cc'}\,\psi'_{c'},\qquad
R_{cc'}(E)=\frac{\hbar^2}{2m}\sum_n\frac{\chi_{nc}\,\chi_{nc'}}{E_n-E}.
\end{equation}
$R$ is real and symmetric and has the dimension of a length.

\subsection{Eliminating closed channels}

Let the indices $o$ and $c$ now denote the blocks of open and closed channels, and let $\kappa$ be the diagonal matrix of the $\kappa_p$. With no growing wave in the leads, $\psi'_c=-\kappa\psi_c$. The closed rows of $\psi=R\psi'$ then read
\begin{equation}
-\kappa^{-1}\psi'_c=R_{co}\psi'_o+R_{cc}\psi'_c .
\end{equation}
If $R_{cc}+\kappa^{-1}$ is invertible, solving for $\psi'_c$ and inserting it in the open rows gives
\begin{equation}
\psi_o=\tilde R\,\psi'_o,\qquad
\tilde R=R_{oo}-R_{oc}\,(R_{cc}+\kappa^{-1})^{-1}R_{co}.
\end{equation}
$\tilde R$ is again real and symmetric. Without retained closed channels, $\tilde R=R_{oo}$.

\subsection{The $S$-matrix}

Let $s\ge 0$ be the distance from the interface into a lead, and let $k$ be the diagonal matrix of open wave numbers. With incoming amplitudes $a$ and outgoing amplitudes $b$,
\begin{equation}
\psi_o(s)=k^{-1/2}\big(e^{-iks}a+e^{iks}b\big).
\end{equation}
The prefactor makes the outward particle current in each channel $(\hbar/m)(|b|^2-|a|^2)$. At $s=0$,
\begin{equation}
\psi_o=k^{-1/2}(a+b),\qquad \psi'_o=i\,k^{1/2}(b-a).
\end{equation}
Inserting these in $\psi_o=\tilde R\psi'_o$ and multiplying by $k^{1/2}$ from the left gives
\begin{equation}
a+b=iX(b-a),\qquad X=k^{1/2}\tilde R\,k^{1/2}.
\end{equation}
Collecting terms, $(1-iX)b=-(1+iX)a$. Since $X$ is real and symmetric, its eigenvalues $\xi$ are real and $1-iX$ is invertible. With $b=Sa$,
\begin{equation}
\boxed{\,S=-(1-iX)^{-1}(1+iX)\,}
\end{equation}
The eigenvalues $-(1+i\xi)/(1-i\xi)$ have modulus one and the eigenvectors of $X$ can be chosen orthonormal, so $S$ is unitary. As a function of a symmetric matrix it is also symmetric.

A one-dimensional free segment with a lead at $x=L$ and a hard wall at $x=0$ checks the signs. There $\psi\propto\sin kx$, hence $R=\psi(L)/\psi'(L)=\tan(kL)/k$ and $S=-e^{2ikL}$, the phase of a round trip with one hard-wall reflection. A Neumann end at $x=0$ gives $\psi\propto\cos kx$ and $R=-\cot(kL)/k$ instead.

\subsection{Rectangular dot with a uniform potential}

Let $V=-V_0$ in the dot, with $V_0>0$. The eigenstates are
\begin{equation}
\chi_{pn}=\varphi_p(y)\sqrt{\frac{2-\delta_{n0}}{L}}\cos\frac{n\pi x}{L},\qquad n=0,1,2,\dots
\end{equation}
Different $p$ do not couple. Take $p=1$ as the one open mode and write
\begin{equation}
k^2=\frac{2mE}{\hbar^2}-\frac{\pi^2}{W^2},\qquad
q^2=k^2+\frac{2mV_0}{\hbar^2},\qquad \theta=qL .
\end{equation}
Then $(\hbar^2/2m)/(E_{1n}-E)=1/[(n\pi/L)^2-q^2]$. The interface values of the cosine are $1$ at the left and $(-1)^n$ at the right. By reflection symmetry, $R$ has eigenvectors $(1,\pm1)/\sqrt2$ with eigenvalues $R_\pm=R_{LL}\pm R_{LR}$, where $L$ and $R$ as indices denote the left and right lead:
\begin{equation}
R_\pm=L\sum_{n=0}^{\infty}\frac{(2-\delta_{n0})\,[1\pm(-1)^n]}{n^2\pi^2-\theta^2}.
\end{equation}
To sum the series, solve the wave equation with unit outward derivative at the right and zero derivative at the left: $\psi=-\cos(qx)/(q\sin\theta)$. Its end values give
\begin{equation}
R_{LL}=-\frac{\cot\theta}{q},\quad R_{LR}=-\frac{1}{q\sin\theta},\quad
R_+=-\frac{\cot(\theta/2)}{q},\quad R_-=\frac{\tan(\theta/2)}{q}.
\end{equation}
With $X_\pm=kR_\pm$ and $S_\pm=-(1+iX_\pm)/(1-iX_\pm)$, the transmission amplitude is $t=(S_+-S_-)/2$. Therefore
\begin{equation}
T=|t|^2=\frac{(X_+-X_-)^2}{(1+X_+^2)(1+X_-^2)}
=\left[1+\Big(\frac{q^2-k^2}{2kq}\Big)^2\sin^2\theta\right]^{-1}.
\end{equation}
The last form follows from $X_+X_-=-k^2/q^2$, $X_++X_-=-2(k/q)\cot\theta$ and $X_+-X_-=-2k/(q\sin\theta)$.

\subsection{Truncation and the Buttle correction}

Keep the $N$ poles $n=0,\dots,N-1$, with $N>\theta/\pi$. With $\alpha=\theta/\pi$, the missing part of $R_{LL}$ is
\begin{equation}
\Delta_N=\frac{2L}{\pi^2}\sum_{n=N}^{\infty}\frac{1}{n^2-\alpha^2}.
\end{equation}
The summand decreases with $n$, so the sum lies between $I_N$ and $I_N+1/(N^2-\alpha^2)$, where
\begin{equation}
I_N=\int_N^\infty\frac{du}{u^2-\alpha^2}=\frac{1}{2\alpha}\ln\frac{N+\alpha}{N-\alpha}=\frac1N+O(N^{-3}).
\end{equation}
Hence $\Delta_N= 2L/(\pi^2N)+O(N^{-2})$. The missing part of $R_{LR}$ alternates in sign with decreasing terms, so it is bounded by its first term and is $O(N^{-2})$.

The Buttle correction supplies the tail from a solvable reference, here the same dot with $V_0=0$ at the same $E$:
\begin{equation}
R^{B}=R_N+\big(R^{0}-R^{0}_N\big).
\end{equation}
$R^0$ is the closed form above with $q$ replaced by $k$, and $R^0_N$ is its sum over $N$ poles; $\sin kL\neq0$ is required. The part still missing from $R_{LL}$ is the difference of two tails,
\begin{equation}
\frac{2}{L}\sum_{n=N}^{\infty}\frac{q^2-k^2}{[(n\pi/L)^2-q^2]\,[(n\pi/L)^2-k^2]}
\simeq\frac{2L^3(q^2-k^2)}{3\pi^4N^3},
\end{equation}
because the summand approaches $(q^2-k^2)L^4/(n\pi)^4$ and $\sum_{n\ge N}n^{-4}\simeq1/(3N^3)$ for large $N$. In this dot the correction thus removes the $1/N$ error and leaves one of order $N^{-3}$.

\subsection{Numerical illustration}

Consider a model semiconductor dot with assumed effective mass $m=$ 0.07 $m_e$, where $m_e$ is the free-electron mass, and assumed potential depth $V_0=$ 5 meV. The dimensions are $L=$ 70 nm and $W=$ 50 nm, and the energy is $E=$ 3 meV. The first two lead thresholds are 2.15 meV and 8.59 meV, so one mode is open. The wave numbers are $k=$ 0.0395 nm$^{-1}$ and $q=$ 0.104 nm$^{-1}$, and $\theta=$ 7.26.

The closed forms give $R_{LL}=$ −6.5431 nm and $T=$ 0.53784. The pole sums give:

\begin{center}
\begin{tabular}{ccccc}
\hline
$N$ & $R_{LL}$, truncated (nm) & $R_{LL}$, corrected (nm) & $T$, truncated & $T$, corrected\\
\hline
10 & −8.0653 & −6.5692 & 0.52319 & 0.53779\\
20 & −7.2738 & −6.5461 & 0.52993 & 0.53782\\
40 & −6.9026 & −6.5435 & 0.53375 & 0.53783\\
\hline
\end{tabular}
\end{center}

At $N=$ 40 the truncated $R_{LL}$ misses 0.360 nm, against 0.355 nm from the leading term $2L/(\pi^2N)$. For both $R_{LL}$ and $T$, the corrected sum with 10 poles is closer to the closed form than the uncorrected sum with 40 poles. The model dot transmits the open mode with probability $T=$ 0.538.